# Why More Carriers Need Not Strengthen Two-Dimensional Screening: a numerical check

```python
"""Result under test: for one parabolic 2D subband at zero temperature the
Thomas-Fermi screening wavevector is q_s = g*m/(kappa*a0), free of density.
g: spin times valley degeneracy; m: effective mass / electron mass;
kappa: mean dielectric constant; a0: Bohr radius; D: dn/dmu, the density of
states; n: sheet density; kF, EF: Fermi wavevector and energy;
eps(q) = 1 + q_s/q: static mean-field dielectric function of a thin sheet at
zero temperature, for q up to 2*kF.
The example is a Ga2O3 electron channel with rough typical parameters."""
import numpy as np
import mpmath as mp
from scipy import constants as sc
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal, solve_banded
from scipy.optimize import brentq
from scipy.special import expit

A0 = sc.physical_constants["Bohr radius"][0] * 1e9            # nm
HARTREE = sc.physical_constants["Hartree energy in eV"][0]    # eV
HB2M = HARTREE * A0**2 / 2      # hbar^2/(2 m_e), eV nm^2
COUL = HARTREE * A0             # e^2/(4 pi eps0), eV nm
KB = sc.k / sc.e                # eV/K

# ---- example inputs (rough typical values for a Ga2O3 channel) ----
g, m, kappa = 2, 0.28, 10.0
well, barrier, spacer = 4.0, 0.40, 2.0        # nm, eV, nm
densities = np.array([0.02, 0.04, 0.06])      # nm^-2 (1e14 cm^-2 each unit)
q_fixed = 0.30                                # nm^-1
D = g * m / (4 * np.pi * HB2M)                # eV^-1 nm^-2
q_s = g * m / (kappa * A0)                    # nm^-1


# ---- test: density of states by counting plane waves in a periodic box ----
def count_2d(r2, ax=1.0, ay=1.0):
    """Integer pairs (i, j) with i^2/ax + j^2/ay <= r2."""
    imax = int(np.sqrt(r2 * ax))
    i = np.arange(-imax, imax + 1)
    rest = np.maximum(r2 - i**2 / ax, 0) * ay
    return np.sum(2 * np.floor(np.sqrt(rest)) + 1)


def slope_2d(r2, ax=1.0, ay=1.0):
    return (count_2d(1.1 * r2, ax, ay) - count_2d(0.9 * r2, ax, ay)) / (0.2 * r2)


counted_qs = []
for r2 in (3.0e5, 9.0e5):
    D_count = g * slope_2d(r2) / (4 * np.pi**2 * HB2M / m)
    counted_qs.append(2 * np.pi * COUL * D_count / kappa)
    assert abs(counted_qs[-1] / q_s - 1) < 3e-3
mass_ratio = slope_2d(9.0e5, 0.5, 1.5) / slope_2d(9.0e5)
assert abs(mass_ratio / np.sqrt(0.5 * 1.5) - 1) < 3e-3

# three dimensions: eightfold density must double dn/dmu
axis = np.arange(-66, 67)**2
r2_3d = (axis[:, None, None] + axis[None, :, None] + axis[None, None, :]).ravel()


def slope_3d(r2):
    return np.count_nonzero((r2_3d > 0.9 * r2) & (r2_3d <= 1.1 * r2)) / (0.2 * r2)


ratio_3d = slope_3d(3600.0) / slope_3d(900.0)
assert abs(ratio_3d / 2 - 1) < 0.03


# ---- test: Poisson equation with a responding sheet (atomic units) ----
def sheet_potential(q, k_left, k_right, dos):
    """Potential on the sheet for a unit external charge wave."""
    half = 1500
    h = 0.01 / q
    links = np.r_[np.full(half + 1, k_left), np.full(half + 1, k_right)]
    left, right = links[:-1], links[1:]
    diag = -(left + right) / h - h * q**2 * (left + right) / 2
    diag[half] -= 4 * np.pi * dos
    band = np.zeros((3, diag.size))
    band[0, 1:] = links[1:-1] / h
    band[1] = diag
    band[2, :-1] = links[1:-1] / h
    source = np.zeros(diag.size)
    source[half] = -4 * np.pi
    return solve_banded((1, 1), band, source)[half]


for dos in (0.0, g * m / (2 * np.pi)):
    k_mean, q_test = 7.0, 0.05
    expected = 2 * np.pi / (k_mean * (q_test + g * m / k_mean * (dos > 0)))
    assert abs(sheet_potential(q_test, 10.0, 4.0, dos) / expected - 1) < 1e-3


# ---- test: response of electrons diagonalized in a weak cosine potential ----
def cosine_response(q, kf, strength=0.005, nk=3000, gmax=6):
    """-(density amplitude)/(potential amplitude); mass 1, g = 2."""
    k = (np.arange(nk) + 0.5) / nk * q / 2
    waves = np.arange(-gmax, gmax + 1)
    size = waves.size
    ham = np.zeros((nk, size, size))
    idx = np.arange(size)
    ham[:, idx, idx] = (k[:, None] + waves * q)**2 / 2
    ham[:, idx[:-1], idx[1:]] = strength / 2
    ham[:, idx[1:], idx[:-1]] = strength / 2
    energy, vec = np.linalg.eigh(ham)
    wave_part = 2 * np.sum(vec[:, :-1, :] * vec[:, 1:, :], axis=1)
    filled_y = np.sqrt(2 * np.maximum(kf**2 / 2 - energy, 0)) / np.pi
    amplitude = 2 * 2 * np.sum(filled_y * wave_part) * (q / 2 / nk) / (2 * np.pi)
    return -amplitude / strength


response_rows = []
for q, kf in ((0.7, 1.0), (0.7, 1.5), (1.8, 1.0), (3.0, 1.0)):
    formula = 1 - np.sqrt(max(0.0, 1 - (2 * kf / q)**2))
    numeric = cosine_response(q, kf) * np.pi      # in units of D = 1/pi
    response_rows.append((q, kf, numeric, formula))
    assert abs(numeric - formula) < 0.01

# principal-value angular integral vanishes when |b| > a
a, b = 1.0, 2.5
pole = np.arccos(-a / b)
angular = quad(lambda t: (t - pole) / (a + b * np.cos(t)), 0, np.pi,
               weight="cauchy", wvar=pole)[0]
assert abs(angular) < 1e-6


# ---- test: screened point charge in real space, x = q_s*r ----
def phi_times_r(x):
    return quad(lambda s: np.exp(-s) * s / x**2 / (1 + (s / x)**2)**1.5,
                0, 60, epsabs=1e-13, limit=200)[0]


x = 2.0
bessel_part = mp.quadosc(lambda u: mp.besselj(0, u) / (u + x), [0, mp.inf], omega=1)
assert abs(float(1 - x * bessel_part) - phi_times_r(x)) < 1e-5
tail_ratio = phi_times_r(30.0) * 30.0**2
assert abs(tail_ratio - 1) < 0.02


# ---- test: thermal dn/dmu from numerically integrated occupations ----
def thermal_factor(n, temp):
    return 1 - np.exp(-n / (D * KB * temp))


def mu_of_density(n, temp):
    kt = KB * temp

    def excess(mu):
        top = max(mu, 0) + 40 * kt
        return D * quad(lambda e: expit((mu - e) / kt), 0, top,
                        epsabs=1e-13, epsrel=1e-11, limit=200)[0] - n
    return brentq(excess, -0.5, 0.5, xtol=1e-13)


for n in densities:
    dmu = mu_of_density(1.005 * n, 300) - mu_of_density(0.995 * n, 300)
    assert abs(0.01 * n / dmu / D / thermal_factor(n, 300) - 1) < 2e-4

# ---- self-consistent Hartree calculation of the finite channel ----
h = 0.02
z = (np.arange(800) - 399.5) * h
distance = np.abs(z[:, None] - z[None, :])
dopant = well / 2 + spacer
field_unit = 2 * np.pi * COUL / kappa
offset = np.where(np.abs(z) > well / 2, barrier, 0.0)


def channel(n):
    hartree = np.zeros_like(z)
    for _ in range(60):
        pot = offset + hartree
        levels, psi = eigh_tridiagonal(2 * HB2M / m / h**2 + pot,
                                       np.full(z.size - 1, -HB2M / m / h**2),
                                       select="i", select_range=(0, 1))
        prob = psi[:, 0]**2
        new = field_unit * n * (-distance @ prob
                                + (np.abs(z - dopant) + np.abs(z + dopant)) / 2)
        new -= new[z.size // 2]
        change = np.max(np.abs(new - hartree))
        hartree = 0.5 * hartree + 0.5 * new
    assert change < 1e-8
    dip = np.min(pot[np.abs(z) > well / 2])
    return levels, prob, dip


def form_factor(q, prob):
    return prob @ np.exp(-q * distance) @ prob


# ---- exchange part of the chemical potential at the Fermi circle ----
nodes, weights = np.polynomial.legendre.leggauss(24)
angle = (nodes + 1) * np.pi / 4
angle_w = weights * np.pi / 4


def mu_exchange(n, prob=None):
    kf = np.sqrt(4 * np.pi * n / g)
    shape = np.array([1.0 if prob is None else form_factor(2 * kf * np.cos(t), prob)
                      for t in angle])
    integral = np.sum(angle_w * angle * 2 * kf * np.sin(angle) * shape)
    return -COUL / (np.pi * kappa) * integral


def exchange_factor(n, prob=None):
    """(dmu/dn with exchange) / (dmu/dn without)."""
    slope = (mu_exchange(1.01 * n, prob) - mu_exchange(0.99 * n, prob)) / (0.02 * n)
    return 1 + D * slope


a_eff = kappa * A0 / m
print(f"mass {m} m_e, kappa {kappa}, degeneracy g {g}")
print(f"well {well} nm, barrier {barrier} eV, spacer {spacer} nm")
print(f"density of states D = {D*1e14:.3e} eV^-1 cm^-2")
print(f"effective Bohr radius = {a_eff:.3f} nm")
print(f"q_s = {q_s:.4f} nm^-1 = {q_s*A0:.4f} a.u.; 1/q_s = {1/q_s:.3f} nm")
print(f"q_s by state counting, two fillings (1:3): "
      f"{counted_qs[0]:.4f}, {counted_qs[1]:.4f} nm^-1")
print(f"3D check: dn/dmu ratio for 8x density = {ratio_3d:.3f}")
print("response/D from diagonalization (mass 1 model, a.u.):")
for q, kf, numeric, formula in response_rows:
    print(f"  q={q:.1f} kF={kf:.1f}: numeric {numeric:.4f}, formula {formula:.4f}")
print(f"Thomas-Fermi point charge: phi*kappa*q_s^2*r^3 at q_s*r=30: {tail_ratio:.4f}")
print(f"eps at fixed q={q_fixed:.2f} nm^-1, thin sheet, all n: {1+q_s/q_fixed:.3f}")
print(f"density D*kB*T at 300 K = {D*KB*300*1e14:.2e} cm^-2")
for n in densities:
    kf = np.sqrt(4 * np.pi * n / g)
    ef = n / D
    rs = 1 / (np.sqrt(np.pi * n) * a_eff)
    levels, prob, dip = channel(n)
    gap = levels[1] - levels[0]
    strict = exchange_factor(n)
    assert q_fixed < 2 * kf
    assert abs(strict - (1 - np.sqrt(2) * rs / np.pi)) < 1e-3
    assert gap > ef and dip > levels[0] + ef
    print(f"n = {n*1e14:.1e} cm^-2: EF {ef*1e3:.2f} meV, 2kF {2*kf:.4f} nm^-1, "
          f"r_s {rs:.3f}")
    print(f"  thin sheet eps(2kF) = {1+q_s/(2*kf):.3f}")
    print(f"  q_s(T)/q_s: 4 K {thermal_factor(n,4):.4f}, "
          f"300 K {thermal_factor(n,300):.4f}; "
          f"q_s(300 K) {q_s*thermal_factor(n,300):.4f} nm^-1")
    print(f"  subband spacing {gap*1e3:.1f} meV, "
          f"barrier dip above Fermi level {(dip-levels[0]-ef)*1e3:.1f} meV")
    print(f"  thickness factor: fixed q {form_factor(q_fixed,prob):.4f}, "
          f"2kF {form_factor(2*kf,prob):.4f}")
    print(f"  inverse-slope factor with exchange: thin {strict:.3f}, "
          f"real width {exchange_factor(n,prob):.3f}")

# ---- remaining neglected effects, at the largest density unless stated ----
outside = np.sum(prob[np.abs(z) > well / 2])
mu300 = mu_of_density(n, 300)
upper = np.logaddexp(0, (mu300 - gap) / (KB * 300))
lower = np.logaddexp(0, mu300 / (KB * 300))
mx, my, k_in, k_out, band_gap = 0.27, 0.30, 10.0, 12.0, 4.8
mobility, breakdown = 2000.0, 8.0             # cm^2/Vs, MV/cm; rough
alpha = (1 - m)**2 / band_gap
broadening = sc.hbar / (m * sc.m_e * mobility * 1e-4 / sc.e) / sc.e
field = field_unit * n * 10                   # eV/nm per charge -> MV/cm
print("other neglected effects (largest density unless stated):")
print(f"  charge in barriers {outside*100:.1f} %")
print(f"  second/first subband occupation at 300 K, estimate {upper/lower:.4f}")
print(f"  masses {mx}, {my}: q_s times {np.sqrt(mx*my)/m:.4f}")
print(f"  dielectric constants {k_in}, {k_out}: q_s times "
      f"{kappa/np.sqrt(k_in*k_out):.4f}")
print(f"  nonparabolicity (gap {band_gap} eV): D up by about "
      f"{2*alpha*(levels[0]+n/D)*100:.1f} %")
print(f"  hbar/(transport time), broadening can be larger, at {mobility:.0f} cm2/Vs: {broadening*1e3:.2f} meV")
print(f"  field between channel and dopants up to {field:.3f} MV/cm; "
      f"rough breakdown {breakdown} MV/cm")
print("all assertions hold")
```

Output:

```
mass 0.28 m_e, kappa 10.0, degeneracy g 2
well 4.0 nm, barrier 0.4 eV, spacer 2.0 nm
density of states D = 1.170e+14 eV^-1 cm^-2
effective Bohr radius = 1.890 nm
q_s = 1.0582 nm^-1 = 0.0560 a.u.; 1/q_s = 0.945 nm
q_s by state counting, two fillings (1:3): 1.0585, 1.0583 nm^-1
3D check: dn/dmu ratio for 8x density = 1.986
response/D from diagonalization (mass 1 model, a.u.):
  q=0.7 kF=1.0: numeric 1.0000, formula 1.0000
  q=0.7 kF=1.5: numeric 1.0000, formula 1.0000
  q=1.8 kF=1.0: numeric 1.0000, formula 1.0000
  q=3.0 kF=1.0: numeric 0.2546, formula 0.2546
Thomas-Fermi point charge: phi*kappa*q_s^2*r^3 at q_s*r=30: 0.9903
eps at fixed q=0.30 nm^-1, thin sheet, all n: 4.527
density D*kB*T at 300 K = 3.02e+12 cm^-2
n = 2.0e+12 cm^-2: EF 17.10 meV, 2kF 0.7090 nm^-1, r_s 2.111
  thin sheet eps(2kF) = 2.493
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.4839; q_s(300 K) 0.5121 nm^-1
  subband spacing 134.9 meV, barrier dip above Fermi level 281.1 meV
  thickness factor: fixed q 0.7328, 2kF 0.5190
  inverse-slope factor with exchange: thin 0.050, real width 0.435
n = 4.0e+12 cm^-2: EF 34.20 meV, 2kF 1.0027 nm^-1, r_s 1.493
  thin sheet eps(2kF) = 2.055
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.7336; q_s(300 K) 0.7764 nm^-1
  subband spacing 127.6 meV, barrier dip above Fermi level 212.8 meV
  thickness factor: fixed q 0.7271, 2kF 0.4154
  inverse-slope factor with exchange: thin 0.328, real width 0.667
n = 6.0e+12 cm^-2: EF 51.30 meV, 2kF 1.2280 nm^-1, r_s 1.219
  thin sheet eps(2kF) = 1.862
  q_s(T)/q_s: 4 K 1.0000, 300 K 0.8625; q_s(300 K) 0.9128 nm^-1
  subband spacing 120.1 meV, barrier dip above Fermi level 145.5 meV
  thickness factor: fixed q 0.7210, 2kF 0.3537
  inverse-slope factor with exchange: thin 0.451, real width 0.762
other neglected effects (largest density unless stated):
  charge in barriers 4.4 %
  second/first subband occupation at 300 K, estimate 0.0294
  masses 0.27, 0.3: q_s times 1.0164
  dielectric constants 10.0, 12.0: q_s times 0.9129
  nonparabolicity (gap 4.8 eV): D up by about 1.8 %
  hbar/(transport time), broadening can be larger, at 2000 cm2/Vs: 2.07 meV
  field between channel and dopants up to 0.543 MV/cm; rough breakdown 8.0 MV/cm
all assertions hold
```
